# Why heavy rare-earth ordering temperatures follow the de Gennes factor: test program

```python
# Result under test: for ions with Hund ground multiplet J = L + S and exchange
#   H = -(1/2) sum_{i != j} I_ij S_i.S_j   (same I_ij for every ion),
# the mean-field ordering temperature is k_B T_N = I(Q) G / 3 with the
# de Gennes factor G = (g-1)^2 J(J+1), because S acts as (g-1) J.
# L, S, J: orbital, spin, total angular momentum (units of hbar); g: Lande factor;
# I(Q): maximum of the Fourier transform of I_ij; D: axial anisotropy D*Jz^2;
# lambda: spin-orbit constant in lambda*L.S. Energies in meV, temperatures in K.
import numpy as np
from scipy import constants
from scipy.optimize import brentq

KB = constants.k / constants.e * 1e3            # meV per K
IONS = {"Gd": 7, "Tb": 8, "Dy": 9, "Ho": 10, "Er": 11, "Tm": 12}
IN_LAYER, NEXT_LAYER, SECOND_LAYER = 3.0, 1.0, -0.5   # summed couplings, meV
ZETA = 250.0                                     # one-electron spin-orbit, meV
D_MODEL = 0.05                                   # size of anisotropy, meV


# ---------- many-electron states of the f shell ----------
# spin orbital number 2*k + s: m = 3 - k, s = 0 (up) or 1 (down)
SPIN_LOWER = [(2 * k, 2 * k + 1, 1.0) for k in range(7)]
ORBIT_LOWER = [(2 * k + s, 2 * k + 2 + s, np.sqrt(12 - (3 - k) * (2 - k)))
               for k in range(6) for s in (0, 1)]


def apply_lowering(terms, state):
    """Apply a one-electron lowering operator with fermion signs."""
    out = {}
    for det, amp in state.items():
        for p, q, coef in terms:
            if (det >> p) & 1 and not (det >> q) & 1:
                between = (det >> (p + 1)) & ((1 << (q - p - 1)) - 1)
                sign = -1 if bin(between).count("1") % 2 else 1
                new = det ^ (1 << p) ^ (1 << q)
                out[new] = out.get(new, 0.0) + sign * coef * amp
    return out


def overlap(a, b):
    return sum(amp * b.get(det, 0.0) for det, amp in a.items())


def det_spin_z(det):
    return sum(0.5 - (p % 2) for p in range(14) if (det >> p) & 1)


def det_orbit_z(det):
    return sum(3 - p // 2 for p in range(14) if (det >> p) & 1)


def hund_determinant(n):
    """All seven up orbitals, then down orbitals from the highest m."""
    det = sum(1 << (2 * k) for k in range(7))
    return det + sum(1 << (2 * k + 1) for k in range(n - 7))


def lande(L, S, J):
    return 1 + (J * (J + 1) + S * (S + 1) - L * (L + 1)) / (2 * J * (J + 1))


def check_projection(n, J, g):
    """Build the whole multiplet by lowering; compare S with (g-1) J."""
    state = {hund_determinant(n): 1.0}
    count, M, worst = 0, J, 0.0
    while True:
        count += 1
        sz = sum(a * a * det_spin_z(d) for d, a in state.items())
        worst = max(worst, abs(sz - (g - 1) * M))
        lowered_spin = apply_lowering(SPIN_LOWER, state)
        lowered = apply_lowering(ORBIT_LOWER, state)
        for det, amp in lowered_spin.items():
            lowered[det] = lowered.get(det, 0.0) + amp
        norm = np.sqrt(overlap(lowered, lowered))
        if norm < 1e-8:
            break
        assert count < 40
        new = {d: a / norm for d, a in lowered.items()}
        element = overlap(new, lowered_spin)
        expected = (g - 1) * np.sqrt(J * (J + 1) - M * (M - 1))
        worst = max(worst, abs(element - expected))
        state, M = new, M - 1
    assert count == round(2 * J + 1)
    assert worst < 1e-9
    return worst


# ---------- matrices and thermal response ----------
def angular_matrices(j):
    """Real matrices of jz, jx and the raising operator."""
    m = j - np.arange(round(2 * j) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), (raising + raising.T) / 2, raising


def dot_product(a, b):
    """Scalar product of two commuting angular momenta, each (z, raising)."""
    return a[0] @ b[0] + (a[1] @ b[1].T + a[1].T @ b[1]) / 2


def ion_with_spin_orbit(L, S):
    """Return lambda*L.S, Sz and S+ in the full LS term."""
    lz, _, lp = angular_matrices(L)
    sz, _, sp = angular_matrices(S)
    one_l, one_s = np.eye(len(lz)), np.eye(len(sz))
    orbit = (np.kron(lz, one_s), np.kron(lp, one_s))
    spin = (np.kron(one_l, sz), np.kron(one_l, sp))
    return -ZETA / (2 * S) * dot_product(orbit, spin), spin[0], spin[1]


def thermal_response(H, op, kT, field=1e-3):
    """d<op>/d(field) for H - field*op, by central difference."""
    values = []
    for h in (field, -field):
        e, v = np.linalg.eigh(H - h * op)
        w = np.exp(-(e - e[0]) / kT)
        expect = np.einsum("ij,ij->j", v, op @ v)
        values.append(w @ expect / w.sum())
    return (values[0] - values[1]) / (2 * field)


def ordering_energy(H, op, coupling, guess):
    """k_B T at which coupling * response = 1."""
    return brentq(lambda kT: coupling * thermal_response(H, op, kT) - 1,
                  0.5 * guess, 3 * guess, xtol=1e-12, rtol=1e-12)


# ---------- layered exchange model ----------
turns = np.linspace(0, np.pi, 18001)
I_of_q = (IN_LAYER + 2 * NEXT_LAYER * np.cos(turns)
          + 2 * SECOND_LAYER * np.cos(2 * turns))
I_Q, Q_TURN = I_of_q.max(), turns[I_of_q.argmax()]
RING = 12
layer_coupling = IN_LAYER * np.eye(RING)
for distance, value in ((1, NEXT_LAYER), (2, SECOND_LAYER)):
    shifted = np.roll(np.eye(RING), distance, axis=1)
    layer_coupling += value * (shifted + shifted.T)


def relaxed_moments(J, projection, kT):
    """Iterate the nonlinear vector mean-field equations on a ring of layers."""
    rng = np.random.default_rng(5)
    moments = 0.3 * rng.normal(size=(RING, 3))
    M = J - np.arange(round(2 * J) + 1)
    for _ in range(1500):
        field = projection * (layer_coupling @ (projection * moments))
        size = np.linalg.norm(field, axis=1) + 1e-300
        w = np.exp(np.outer(size, M) / kT)
        mean = (w @ M) / w.sum(axis=1)
        moments = field * (mean / size)[:, None]
    return moments


print(f"couplings: in layer {IN_LAYER}, next {NEXT_LAYER}, "
      f"second {SECOND_LAYER} meV")
print(f"I(q=0) = {I_of_q[0]:.3f} meV, I(Q) = {I_Q:.3f} meV")
print(f"Q: turn per layer = {np.degrees(Q_TURN):.2f} degrees")

data = {}
largest_projection_error = 0.0
for name, n in IONS.items():
    top = hund_determinant(n)
    L, S = det_orbit_z(top), det_spin_z(top)
    J = L + S
    g = lande(L, S, J)
    G = (g - 1) ** 2 * J * (J + 1)
    largest_projection_error = max(largest_projection_error,
                                   check_projection(n, J, g))
    kT0 = I_Q * G / 3

    # order must appear just below and vanish just above the predicted point
    below = relaxed_moments(J, g - 1, 0.97 * kT0)
    above = relaxed_moments(J, g - 1, 1.03 * kT0)
    assert np.linalg.norm(below, axis=1).max() > 0.05 * J
    assert np.linalg.norm(above, axis=1).max() < 1e-6
    power = (abs(np.fft.fft(below, axis=0)) ** 2).sum(axis=1)
    peak = int(power[:RING // 2 + 1].argmax())
    assert abs(2 * np.pi * peak / RING - Q_TURN) < 1e-3

    # finite spin-orbit coupling: full LS term against the mixing formula
    H_so, sz_full, _ = ion_with_spin_orbit(L, S)
    kT_so = ordering_energy(H_so, sz_full, I_Q, kT0)
    gap = ZETA / (2 * S) * J
    mixing = 2 * I_Q * (S * (S + 1) - G) / (3 * gap)
    assert abs(kT_so / (kT0 / (1 - mixing)) - 1) < 1e-4
    data[name] = dict(L=L, S=S, J=J, g=g, G=G, kT0=kT0, kT_so=kT_so, gap=gap)

print(f"largest error of S = (g-1)J: {largest_projection_error:.1e}")
for name, d in data.items():
    print(f"{name}: 4f^{IONS[name]}, L = {d['L']}, S = {d['S']}, J = {d['J']}")
for name, d in data.items():
    moment2 = d["g"] ** 2 * d["J"] * (d["J"] + 1)
    print(f"{name}: g = {d['g']:.4f}, g-1 = {d['g'] - 1:.4f}, "
          f"G = {d['G']:.4f}, g^2J(J+1) = {moment2:.2f}")
for name, d in data.items():
    print(f"{name}: G/G(Gd) = {d['G'] / data['Gd']['G']:.4f}, "
          f"T_N = {d['kT0'] / KB:.1f} K")
print(f"Gd: k_B T_N = {data['Gd']['kT0']:.3f} meV")
print(f"G(Gd)/G(Tm) = {data['Gd']['G'] / data['Tm']['G']:.2f}")
print(f"one-electron spin-orbit constant = {ZETA:.0f} meV")
for name, d in data.items():
    if d["L"] > 0:
        print(f"{name}: gap to J-1 = {d['gap']:.1f} meV, T_N with mixing = "
              f"{d['kT_so'] / KB:.1f} K ({100 * (d['kT_so'] / d['kT0'] - 1):.2f} %)")

# ---------- two Tm ions: full exchange against projected exchange ----------
tm = data["Tm"]
pair_coupling = 0.1
H_ion, sz, sp = ion_with_spin_orbit(tm["L"], tm["S"])
unit = np.eye(len(sz))
first = (np.kron(sz, unit), np.kron(sp, unit))
second = (np.kron(unit, sz), np.kron(unit, sp))
H_pair = (np.kron(H_ion, unit) + np.kron(unit, H_ion)
          - pair_coupling * dot_product(first, second))
J = tm["J"]
n_low = round(2 * J + 1) ** 2
levels = np.linalg.eigvalsh(H_pair)[:n_low] - 2 * np.linalg.eigvalsh(H_ion)[0]
projected = []
for F in range(round(2 * J) + 1):
    energy = (-pair_coupling * (tm["g"] - 1) ** 2
              * (F * (F + 1) - 2 * J * (J + 1)) / 2)
    projected += [energy] * (2 * F + 1)
pair_error = abs(levels - np.sort(projected)).max()
assert pair_error < 1e-4
print(f"Tm pair, coupling {pair_coupling} meV: level spread = "
      f"{levels[-1] - levels[0]:.5f} meV")
print(f"Tm pair: largest error of projection = {pair_error:.1e} meV")

# ---------- axial anisotropy: shift that does not scale with G ----------
for name in ("Tb", "Dy", "Ho", "Er", "Tm"):
    d = data[name]
    J, kT0 = d["J"], d["kT0"]
    jz, jx, _ = angular_matrices(J)
    factor = (2 * J - 1) * (2 * J + 3)
    small = 1e-4
    for D, op, slope in ((-small, jz, -factor / 15), (small, jx, factor / 30)):
        shifted_kT = ordering_energy(D * jz @ jz, (d["g"] - 1) * op, I_Q, kT0)
        assert abs((shifted_kT - kT0) / D / slope - 1) < 1e-2
    if name in ("Tb", "Tm"):
        axis = ordering_energy(-D_MODEL * jz @ jz, (d["g"] - 1) * jz, I_Q, kT0)
        plane = ordering_energy(D_MODEL * jz @ jz, (d["g"] - 1) * jx, I_Q, kT0)
        assert axis > kT0 and plane > kT0
        d["axis"] = axis
        print(f"{name}: first-order shift, D = -{D_MODEL} meV: "
              f"{D_MODEL * factor / 15 / KB:.2f} K")
        print(f"{name}: T_N, D = -{D_MODEL} meV, along axis: {axis / KB:.1f} K "
              f"({100 * (axis / kT0 - 1):.1f} %)")
        print(f"{name}: T_N, D = +{D_MODEL} meV, in plane: {plane / KB:.1f} K "
              f"({100 * (plane / kT0 - 1):.1f} %)")
print(f"T_N(Gd, D=0)/T_N(Tm, D=-{D_MODEL} meV) = "
      f"{data['Gd']['kT0'] / data['Tm']['axis']:.2f}")
print("tests ok")
```

It prints:

```
couplings: in layer 3.0, next 1.0, second -0.5 meV
I(q=0) = 4.000 meV, I(Q) = 4.500 meV
Q: turn per layer = 60.00 degrees
largest error of S = (g-1)J: 4.4e-15
Gd: 4f^7, L = 0, S = 3.5, J = 3.5
Tb: 4f^8, L = 3, S = 3.0, J = 6.0
Dy: 4f^9, L = 5, S = 2.5, J = 7.5
Ho: 4f^10, L = 6, S = 2.0, J = 8.0
Er: 4f^11, L = 6, S = 1.5, J = 7.5
Tm: 4f^12, L = 5, S = 1.0, J = 6.0
Gd: g = 2.0000, g-1 = 1.0000, G = 15.7500, g^2J(J+1) = 63.00
Tb: g = 1.5000, g-1 = 0.5000, G = 10.5000, g^2J(J+1) = 94.50
Dy: g = 1.3333, g-1 = 0.3333, G = 7.0833, g^2J(J+1) = 113.33
Ho: g = 1.2500, g-1 = 0.2500, G = 4.5000, g^2J(J+1) = 112.50
Er: g = 1.2000, g-1 = 0.2000, G = 2.5500, g^2J(J+1) = 91.80
Tm: g = 1.1667, g-1 = 0.1667, G = 1.1667, g^2J(J+1) = 57.17
Gd: G/G(Gd) = 1.0000, T_N = 274.2 K
Tb: G/G(Gd) = 0.6667, T_N = 182.8 K
Dy: G/G(Gd) = 0.4497, T_N = 123.3 K
Ho: G/G(Gd) = 0.2857, T_N = 78.3 K
Er: G/G(Gd) = 0.1619, T_N = 44.4 K
Tm: G/G(Gd) = 0.0741, T_N = 20.3 K
Gd: k_B T_N = 23.625 meV
G(Gd)/G(Tm) = 13.50
one-electron spin-orbit constant = 250 meV
Tb: gap to J-1 = 250.0 meV, T_N with mixing = 186.1 K (1.83 %)
Dy: gap to J-1 = 375.0 meV, T_N with mixing = 125.0 K (1.35 %)
Ho: gap to J-1 = 500.0 meV, T_N with mixing = 79.0 K (0.91 %)
Er: gap to J-1 = 625.0 meV, T_N with mixing = 44.6 K (0.58 %)
Tm: gap to J-1 = 750.0 meV, T_N with mixing = 20.4 K (0.33 %)
Tm pair, coupling 0.1 meV: level spread = 0.21666 meV
Tm pair: largest error of projection = 1.5e-05 meV
Tb: first-order shift, D = -0.05 meV: 6.38 K
Tb: T_N, D = -0.05 meV, along axis: 189.0 K (3.4 %)
Tb: T_N, D = +0.05 meV, in plane: 185.9 K (1.7 %)
Tm: first-order shift, D = -0.05 meV: 6.38 K
Tm: T_N, D = -0.05 meV, along axis: 25.7 K (26.5 %)
Tm: T_N, D = +0.05 meV, in plane: 22.8 K (12.4 %)
T_N(Gd, D=0)/T_N(Tm, D=-0.05 meV) = 10.67
tests ok
```
